\section*{Mean ring size in a periodic, defect-free silica bilayer}

\section{From a bilayer to a drawing}

\textbf{Q.} Seen from above, a disordered silica bilayer has small rings beside large ones. I do not see how anything definite can be said about their mean size without an energy model.

\textbf{A.} For a sheet that repeats periodically, the bonding rules fix it without an energy model, once we agree on what is counted. The bilayer is two sheets of corner-sharing SiO$_4$ tetrahedra. Each Si atom has four bridging O atoms: three lead to Si atoms in its own sheet, and the fourth leads to the other sheet. ``Defect-free'' means that every Si atom obeys this rule.

Take one sheet and look at it from above. Mark each Si atom as a point and each in-plane Si--O--Si bridge as a line. The sheet repeats periodically, and in one cell there are
\[
V\ \text{Si atoms},\qquad E\ \text{in-plane bridges},\qquad F\ \text{rings}.
\]
A ring is a region of the drawing enclosed by bridges with no bridge inside it. Its size $n$ is the number of Si atoms on its border; O atoms are not counted.

\textbf{Q.} Does this drawing still describe silica? You have dropped most of the oxygen.

\textbf{A.} Count the bridge ends. Each Si atom has three in-plane ends, and each bridge has two, so
\begin{equation}
3V=2E,\qquad E=\tfrac32 V .
\label{ends}
\end{equation}
The two sheets contain $2V$ Si atoms. They contain $2E$ in-plane O atoms, and $V$ more O atoms join the sheets, one for each facing pair of Si atoms. The total is $2E+V=3V+V=4V$ O atoms for $2V$ Si atoms, which is SiO$_2$. Equation \eqref{ends} also shows that $V$ must be even.

\textbf{Q.} What do you assume about the shape of the sheet?

\textbf{A.} Two things. The bridges of one sheet do not cross when seen from above. And each ring, when the periodic pattern is unrolled over the plane, is a simple closed polygon: its border does not touch itself, and it encloses no separate piece of network. Equal bond lengths, flatness and mirror symmetry between the sheets are not needed.

\section{Euler's formula for a periodic cell}

\textbf{Q.} Euler's formula for a polyhedron is $V-E+F=2$. A periodic sheet is not a polyhedron.

\textbf{A.} The number on the right is different here, and we can find it by adding angles. We first need the angle sum of a polygon with $n$ corners,
\begin{equation}
\text{sum of interior angles}=(n-2)\pi .
\label{poly}
\end{equation}

\textbf{Q.} I know that for convex polygons. Rings in a glass can have dents.

\textbf{A.} It holds with dents too, because any simple polygon can be cut into $n-2$ triangles by lines between its corners. To see this for $n>3$, take the leftmost corner $B$, and the lowest such corner if there are several. Its interior angle is below $\pi$. Let $A$ and $C$ be its neighbours.

If no other corner lies in the triangle $ABC$ or on its edge, the line $AC$ runs inside the polygon and is a valid cut. Otherwise, let $P$ be the corner in the triangle that is farthest from the line $AC$. Then $BP$ is a valid cut. A side crossing $BP$ could not leave the triangle through $AB$ or $BC$, which are themselves sides, so it would have to end at a corner still farther from $AC$ than $P$, and there is none.

The cut gives two smaller polygons with $n_1+n_2=n+2$, since its two end points are counted twice. If they consist of $n_1-2$ and $n_2-2$ triangles, the whole consists of
\[
(n_1-2)+(n_2-2)=n-2
\]
triangles. Starting from the triangle itself, this proves the count for every $n$. Each triangle contributes $\pi$, which gives \eqref{poly}.

\textbf{Q.} And how do angles lead to Euler's formula?

\textbf{A.} Add all ring angles in one cell in two ways, taking the bridges as straight for the moment. Going around the atoms, the angles at each one fill a full turn, so the total is $2\pi V$. Going around the rings, \eqref{poly} gives
\[
\sum_{\rm rings}(n-2)\pi=\pi\Bigl(\sum_{\rm rings} n-2F\Bigr).
\]
A ring with $n$ atoms has $n$ sides. Each bridge is a side of two rings, one on its left and one on its right, so
\begin{equation}
\sum_{\rm rings} n=2E .
\label{sides}
\end{equation}
In a very small cell the two rings may be periodic images of the same ring, which is then counted once for each side, and \eqref{sides} still holds. Equating the two totals,
\begin{align}
2\pi V&=\pi(2E-2F),\nonumber\\
V-E+F&=0 .
\label{euler}
\end{align}
This is Euler's formula for a periodic cell. The coordination of the atoms has not been used.

\textbf{Q.} Si--O--Si bridges are bent. Seen from above, they need not be straight.

\textbf{A.} Then treat each in-plane O atom as a corner as well. There are $V+E$ corners, each with a full turn around it, and a ring with $n$ Si atoms is a polygon with $2n$ corners. The two totals become
\begin{align*}
2\pi(V+E)&=\sum_{\rm rings}(2n-2)\pi\\
&=\pi(4E-2F),
\end{align*}
where \eqref{sides} was used in the second line. Dividing by $2\pi$ gives $V+E=2E-F$, which is \eqref{euler} again. The bend adds as much to the angle on one side of the bridge as it removes on the other.

\section{The mean}

\textbf{Q.} So what is the mean ring size?

\textbf{A.} From \eqref{euler} and \eqref{ends}, the number of rings is
\[
F=E-V=\tfrac32V-V=\tfrac12V .
\]
There is one ring for every two Si atoms of the sheet. From \eqref{sides} and \eqref{ends}, the sizes add up to $2E=3V$. Therefore
\begin{equation}
\langle n\rangle=\frac1F\sum_{\rm rings}n=\frac{3V}{V/2}=6 .
\label{six}
\end{equation}
The ring-size distribution never entered, so the result is exact for any distribution that the assumptions allow.

\textbf{Q.} Where does the six come from physically?

\textbf{A.} From the three in-plane bridges per Si atom. Suppose the mean number were $z$ instead. Then $2E=zV$, and the same steps give
\begin{equation}
\langle n\rangle=\frac{2E}{E-V}=\frac{zV}{zV/2-V}=\frac{2z}{z-2}.
\label{z}
\end{equation}
For $z=3$ this is 6, and for $z=4$, as in a square net, it is 4. As $z$ falls towards 2 the mean grows without limit, because chains of two-coordinated atoms enclose few rings. The bridge to the other sheet does not appear in \eqref{z}. Breaking it leaves the mean unchanged, provided the in-plane network stays as it was.

\textbf{Q.} You say the mean is fixed, yet I could create a five-membered ring somewhere.

\textbf{A.} You could, but not alone. Multiply \eqref{six} by $F$ and rearrange:
\begin{equation}
\sum_{\rm rings}(6-n)=0 .
\label{balance}
\end{equation}
A five-membered ring contributes $+1$, which a seven-membered ring can cancel. One eight-membered ring balances two five-membered rings. This balance is a necessary condition; it does not promise that every balanced set of rings can be drawn. The simplest balanced set is in fact excluded: it is a known result, not proved here, that a periodic cell cannot hold exactly one five-membered and one seven-membered ring with all others six-membered. Two such pairs are possible, as the next step shows.

A local rearrangement shows how this comes about. Let atoms $a$ and $b$ share a bridge. Let $a_1,a_2$ be the other neighbours of $a$, and $b_1,b_2$ those of $b$, named so that $a_1,a_2,b_1,b_2$ follow one another around the pair. Four rings meet here, which we take to be different. Now reconnect so that $a$ holds $a_2$ and $b_1$, while $b$ holds $b_2$ and $a_1$:
\begin{align*}
a_1\,a\,b\,b_2&\to a_1\,b\,b_2 &&\text{(loses one atom)},\\
a_2\,a\,b\,b_1&\to a_2\,a\,b_1 &&\text{(loses one atom)},\\
a_1\,a\,a_2&\to a_1\,b\,a\,a_2 &&\text{(gains one atom)},\\
b_1\,b\,b_2&\to b_1\,a\,b\,b_2 &&\text{(gains one atom)}.
\end{align*}
Every atom keeps three bridges, the number of rings is unchanged, and so is the sum of their sizes. In a honeycomb, one such switch makes two five-membered and two seven-membered rings.

\section{A numerical trial}

\textbf{Q.} I would like to see rings counted without Euler's formula.

\textbf{A.} Take a cell with 400 rings. A rough typical Si--Si distance of 0.31~nm gives a honeycomb with a ring spacing of $\sqrt3\times0.31\approx0.54$~nm and a cell of 10.74~nm by 9.30~nm.

For disorder, scatter seed points over the cell and assign every place to its nearest seed. The borders of these regions, called Voronoi cells, form a network in which three borders meet at each corner, apart from exceptional seed positions. Put a Si atom at each corner. Seeds on a regular triangular lattice give the honeycomb. Moving each seed coordinate at random, with a standard deviation of 0.20 of the ring spacing, gives a disordered network. Placing the seeds fully at random gives a more disordered one.

The rings are then found by walking from atom to atom, taking the leftmost turn each time, until the walk closes. All three networks have $V=800$, $E=1200$ and, by this count, $F=400$, so $V-E+F=0$. The sizes are:
\begin{center}
\begin{tabular}{lccccccccc}
$n$ & 3 & 4 & 5 & 6 & 7 & 8 & 9 & 10 & 11\\
honeycomb & 0&0&0&400&0&0&0&0&0\\
disordered & 0&4&66&262&62&6&0&0&0\\
fully random & 6&38&98&134&77&32&10&4&1
\end{tabular}
\end{center}
For the disordered network the sum is
\[
4\cdot4+5\cdot66+6\cdot262+7\cdot62+8\cdot6=2400,
\]
and $2400/400=6$. In terms of \eqref{balance}, the small rings contribute $2\cdot4+66=74$, and the large ones $-(62+2\cdot6)=-74$.

\textbf{Q.} Voronoi cells are convex. Your trial may have avoided the dented rings.

\textbf{A.} The angle rule was tested on dented ones. In the disordered network each in-plane O atom was moved slightly to one side, chosen at random. This produced 1200 corners above $180^\circ$, one for each bridge, since a bent bridge dents one of its two rings. The angle sum of every ring agreed with $(2n-2)\pi$ to within $10^{-6}$~rad.

The mean was also tested on a network made without Voronoi disorder. Starting from the honeycomb, 1769 bond switches were made at random places, and switches that would take a ring outside the range 4 to 9 were refused. The 400 rings then numbered 94, 84, 80, 54, 46 and 42 for $n=4$ to 9. Six-membered rings are no longer the most frequent, but the mean is still 6.

\section{Averages that are not six}

\textbf{Q.} Suppose I go from atom to atom and record the mean size of the three rings around each one. Surely that average is also six?

\textbf{A.} Only if all rings have six members. A ring of size $n$ is recorded by $n$ atoms, so large rings get more weight. Each of the $V$ atoms averages over three rings, which gives
\[
\langle n\rangle_{\rm atoms}=\frac{1}{3V}\sum_{\rm rings}n\cdot n
=\frac{\sum n^2}{\sum n},
\]
because $\sum n=3V$. Let $\mu_2=\langle n^2\rangle-\langle n\rangle^2$ be the variance of the ring size, each ring counted once. Dividing numerator and denominator by $F$,
\begin{equation}
\langle n\rangle_{\rm atoms}=\frac{\langle n^2\rangle}{\langle n\rangle}
=\frac{36+\mu_2}{6}=6+\frac{\mu_2}{6}.
\label{atoms}
\end{equation}
The disordered network has $\mu_2=0.42$, so \eqref{atoms} gives $6+0.07=6.07$. Averaging directly over its atoms gives the same value. For the fully random network $\mu_2=1.72$, and the formula gives 6.29. This average therefore depends on the spread of ring sizes, while the mean over rings does not. It is not a measure of disorder as such: in an ordered net where every atom belongs to one four-membered and two eight-membered rings, it is $20/3\approx6.67$.

\section{When the conditions fail}

\textbf{Q.} Real sheets have defects. What does a missing bridge do?

\textbf{A.} Suppose an in-plane bridge is cut and its two Si atoms end in separate OH groups. If the bridge lay between two different rings, they merge into one. The number of rings falls by one. The sum of sizes, counted as sides, falls by two, because the bridge was a side of both rings. After $m$ such cuts in a sheet that began with $F$ rings,
\begin{align}
\langle n\rangle&=\frac{6F-2m}{F-m}
=\frac{6(F-m)+4m}{F-m}\nonumber\\
&=6+\frac{4m}{F-m}.
\label{cut}
\end{align}
Let $x=m/E$ be the fraction of bridges cut. Since $E=3V/2=3F$, we have $m=3xF$, and
\[
\langle n\rangle=\frac{6F-6xF}{F-3xF}=\frac{6(1-x)}{1-3x}\approx6+12x
\quad(x\ll1).
\]
Cutting 12 of the 1200 bridges in the disordered network, no two at the same Si atom, leaves 388 rings. Equation \eqref{cut} gives $6+48/388=6.12$, and walking around the remaining rings gives the same mean. One per cent of missing bridges thus raises the mean by about two per cent.

\textbf{Q.} A microscope image is not periodic either. It has an edge.

\textbf{A.} Then Euler's formula changes. Take a patch of complete rings, connected and without holes, whose outer border is one simple polygon with $B$ atoms. From here on $V$, $E$ and $F$ refer to the patch. Its $V-B$ inner atoms have a full turn of ring angles each, and the angles at the border atoms add up to $(B-2)\pi$ by \eqref{poly}. The $B$ border bridges are sides of one ring each, so $\sum n=2E-B$. The two totals are now
\begin{align*}
(2E-B-2F)\pi&=2\pi(V-B)+(B-2)\pi,\\
2E-B-2F&=2V-B-2,\\
V-E+F&=1 .
\end{align*}
Let $V_1$ border atoms belong to one ring of the patch, and $V_2$ to two. The first kind has two bridges in the patch, and all other atoms have three, so $2E=3V-V_1$. With $B=V_1+V_2$,
\begin{align*}
\sum n&=2E-B=3V-2V_1-V_2,\\
6F&=6(1+E-V)=6+3V-3V_1 .
\end{align*}
Subtracting the second line from the first and dividing by $F$,
\begin{equation}
\langle n\rangle_{\rm patch}=6+\frac{V_1-V_2-6}{F}.
\label{patch}
\end{equation}
A single six-membered ring has $V_1=6$, $V_2=0$ and $F=1$, and the formula returns 6.

\textbf{Q.} How large is this effect in an image of ordinary size?

\textbf{A.} A circular window 8.0~nm across, placed on the disordered network, holds 170 complete rings with $V_1=52$ and $V_2=45$. The mean is
\[
6+\frac{52-45-6}{170}=6+\frac{1}{170}\approx6.006,
\]
and averaging the 170 sizes directly agrees. The near cancellation of $V_1$ and $V_2$ is not peculiar to this window. By \eqref{patch}, $V_1-V_2-6$ equals the sum of $n-6$ over the rings of the patch, so it is exactly zero for any such patch of a honeycomb, and the bound given next is far from tight when most rings have about six members. The value 0.006 still belongs to this window only: another window gives another value, and when the sizes are widely spread the mean over complete rings tends to fall below six, because large rings are more often cut by the edge and left out. Since $|V_1-V_2|\le B$, \eqref{patch} guarantees only that the deviation is at most $(B+6)/F$, here $(97+6)/170\approx0.6$. For compact windows with a reasonably smooth edge, $B$ grows as the diameter and $F$ as its square, so this bound shrinks roughly as one over the diameter.

\textbf{Q.} Could a sheet be free of defects and edges and still miss six?

\textbf{A.} Yes, if it closes into a cage instead of repeating periodically. Open one ring of the cage and spread the rest flat, letting the bridges bend. The rest is a patch with $V-E+F=1$, and restoring the opened ring gives $V-E+F=2$. With $E=3V/2$ this means $V=2F-4$, so
\[
\langle n\rangle=\frac{3V}{F}=\frac{6F-12}{F}=6-\frac{12}{F}.
\]
The mean falls below six because Euler's formula for a closed cage has 2 on the right instead of 0. Curvature alone is not enough: ripples in a periodic sheet leave the mean at six as long as the drawing from above keeps its bridges uncrossed.

\section{Beside real silica}

\textbf{Q.} How much of this can I carry over to a real film?

\textbf{A.} Silica bilayers can be grown on metal supports, and microscopy can resolve their rings. The Si--Si distance and the 8~nm window used here are of a realistic order. In vitreous films, ring sizes from about four to nine are typical, so the three-, ten- and eleven-membered rings of the fully random network lie outside the usual range. None of the networks was relaxed with forces. Their ring statistics and bond lengths are therefore not predictions for silica, and the window counts illustrate size only.

Real films break two assumptions: they have defects, and images have edges. In this example, one per cent of missing in-plane bridges moves the mean by 0.12, and the chosen window moves it by 0.006. A measured mean away from six does not by itself identify a defect, because \eqref{patch} allows a shift from the edge alone. Counting $V_1$ and $V_2$ in the image helps to separate the two causes. Take a connected patch without holes, whose outer border is one simple polygon and whose border atoms each belong to one or two of its rings. If all atoms away from the border have three in-plane bridges, \eqref{patch} must hold, so a failure reveals a defect inside. Agreement does not exclude one: if a bridge between two border atoms inside the patch is cut, both atoms move from $V_2$ to $V_1$, and \eqref{patch} still holds although the mean has changed.

\textbf{Q.} And the amorphous oxide in a transistor?

\textbf{A.} The proof does not apply there. A thick oxide is a three-dimensional network, and its bridges do not divide a surface into regions with one ring on each side. Equation \eqref{sides} then has no counterpart, and the mean ring size depends on which closed paths one chooses to call rings. The value six belongs to the sheet, where three bridges per atom and a periodic plane leave no freedom in the mean. The full counts are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Si-Si distance (rough input): 0.31 nm
cell: 10.74 nm x 9.30 nm
seed displacement, disordered case: 0.20 of ring spacing
honeycomb: V = 800, E = 1200, F = 400, V-E+F = 0
  rings (size:count) 6:400
  mean ring size 6.000000 Si, variance 0.0000
disordered: V = 800, E = 1200, F = 400, V-E+F = 0
  rings (size:count) 4:4, 5:66, 6:262, 7:62, 8:6
  mean ring size 6.000000 Si, variance 0.4200
fully random: V = 800, E = 1200, F = 400, V-E+F = 0
  rings (size:count) 3:6, 4:38, 5:98, 6:134, 7:77, 8:32, 9:10, 10:4, 11:1
  mean ring size 6.000000 Si, variance 1.7200
bilayer cell: 1600 Si, 3200 O
bent bridges: 1200 corners above 180 degrees
  angle-sum rule holds within 1e-6 rad: True
disordered: mean over atoms 6.0700 Si
missing bridges: 12 of 1200 (1.00 %)
  rings left 388, mean 6.1237 Si
image window: diameter 8.0 nm, 170 complete rings
  edge Si in one ring 52, in two rings 45
  mean in window 6.0059 Si
one bond switch: 5:2, 6:396, 7:2
1769 bond switches: 4:94, 5:84, 6:80, 7:54, 8:46, 9:42
  mean 6.000000 Si, variance 2.6900
\end{verbatim}
